# Why an In-Plane Mirror Field Cannot Choose a Polar Texture's Handedness: a program that tests the result

```python
# Result under test: if a uniform field E lies in a mirror plane of an achiral
# film, left- and right-handed polar textures have equal relaxed energies.
# Mirror: x -> -x, Px -> -Px. Texture P(x), periodic; z is the film normal.
# Handedness H = integral of P.curl P = integral (Pz Py' - Py Pz') dx;
# H > 0 is a left-handed screw, H < 0 a right-handed screw.
# Internal units: nm, C/m2, MV/cm; energy density 1e8 J/m3; area energy 0.1 J/m2.
# A_MAT: quadratic Landau matrix, B4: quartic coefficient, G: gradient stiffness,
# gamma: flexoelectric coupling Px' Pz^2, chi: chiral film term chi P.curl P.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import root
from scipy.signal import resample

MJ, UJ = 100.0, 1.0e5            # internal area energy -> mJ/m2, uJ/m2
A_N, A_M, A_X, B4, G = 8.0, 7.0, 2.0, 16.0, 1.0
GAMMA, TILT, PERIOD, NGRID = 3.0, np.radians(10.0), 12.0, 97
EPS_B, E_ABS = 10.0, 0.1
C_DEP = 1.0 / (const.epsilon_0 * EPS_B) / 1e8
easy = np.array([0.0, np.sin(TILT), np.cos(TILT)])
hard = np.array([0.0, np.cos(TILT), -np.sin(TILT)])
A_MAT = -A_N * np.outer(easy, easy) - A_M * np.outer(hard, hard)
A_MAT[0, 0] = -A_X
P0 = np.sqrt(A_N / B4)
KAPPA = np.sqrt((A_N - A_M) / G)
CORE = np.sqrt(P0**2 - 2 * (A_N - A_M) / B4)


def derivative_matrix(n, length):
    # Fourier derivative on an odd periodic grid
    k = 2 * np.pi * np.fft.fftfreq(n, length / n)
    return np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(n), axis=0), axis=0).real


def energy_sum(P, D, field, gamma, chi):
    dP = P @ D.T
    p2 = (P**2).sum(0)
    f = 0.5 * np.einsum('in,ij,jn->n', P, A_MAT, P) + 0.25 * B4 * p2**2
    f = f + 0.5 * G * (dP**2).sum(0) + 0.5 * C_DEP * (P[0] - P[0].mean())**2
    f = f + gamma * dP[0] * P[2]**2 + chi * (P[2] * dP[1] - P[1] * dP[2])
    return (f - field @ P).sum()


def gradient(P, D, field, gamma, chi):
    g = A_MAT @ P + B4 * (P**2).sum(0) * P + G * (P @ D.T) @ D - field[:, None]
    g[0] += C_DEP * (P[0] - P[0].mean()) + gamma * D.T @ P[2]**2
    g[2] += 2 * gamma * (D @ P[0]) * P[2] + 2 * chi * D @ P[1]
    g[1] += 2 * chi * D.T @ P[2]
    return g


def hessian(P, D, gamma, chi):
    n = P.shape[1]
    s = np.arange(n)
    h = np.zeros((3, n, 3, n))
    p2 = (P**2).sum(0)
    stiff = G * D.T @ D
    for i in range(3):
        h[i, :, i, :] += stiff
        for j in range(3):
            h[i, s, j, s] += A_MAT[i, j] + B4 * (p2 * (i == j) + 2 * P[i] * P[j])
    h[0, :, 0, :] += C_DEP * (np.eye(n) - 1.0 / n)
    cross = 2 * gamma * D.T * P[2][None, :]
    h[0, :, 2, :] += cross
    h[2, :, 0, :] += cross.T
    h[2, s, 2, s] += 2 * gamma * (D @ P[0])
    h[1, :, 2, :] += 2 * chi * D.T
    h[2, :, 1, :] += 2 * chi * D
    h = h.reshape(3 * n, 3 * n)
    return 0.5 * (h + h.T)


def relax(field, hand, gamma=GAMMA, chi=0.0, length=PERIOD, n=NGRID, walls=None):
    # hand = +1 left, -1 right; the two starts are not mirror images
    field = np.asarray(field, float)
    D = derivative_matrix(n, length)
    x = np.arange(n) * length / n
    if walls is None:
        walls = (0.30, 0.68) if hand > 0 else (0.25, 0.70)
    u, v = KAPPA * (x - walls[0] * length), KAPPA * (x - walls[1] * length)
    along = P0 * (1 - np.tanh(u) + np.tanh(v))
    across = hand * CORE * (1 / np.cosh(u) - 1 / np.cosh(v))
    P = np.outer(easy, along) + np.outer(hard, across)
    args = (D, field, gamma, chi)
    value = energy_sum(P, *args)
    for _ in range(300):
        g = gradient(P, *args).ravel()
        if np.abs(g).max() < 1e-10:
            break
        h = hessian(P, D, gamma, chi)
        try:
            step = -cho_solve(cho_factor(h + 1e-7 * np.eye(3 * n)), g)
        except np.linalg.LinAlgError:
            w, q = np.linalg.eigh(h)
            step = -q @ ((q.T @ g) / np.maximum(np.abs(w), 1e-3))
        step = step.reshape(3, n) * min(1.0, 0.2 / np.abs(step).max())
        scale = 1.0
        while scale > 1e-9:
            trial = energy_sum(P + scale * step, *args)
            if trial <= value + 1e-10:
                break
            scale *= 0.5
        P = P + scale * step
        value = energy_sum(P, *args)
    assert np.abs(gradient(P, *args)).max() < 1e-10
    # a true local minimum, apart from the free translation of the texture
    assert np.linalg.eigvalsh(hessian(P, D, gamma, chi))[0] > -1e-7
    H = (P[2] * (D @ P[1]) - P[1] * (D @ P[2])).sum() * length / n
    assert H * hand > 0
    return value * length / n, P, H


def tilted_field(degrees):
    t = np.radians(degrees)
    return E_ABS * np.array([np.sin(t), 0.6 * np.cos(t), 0.8 * np.cos(t)])


def uniform_energy(field):
    sol = root(lambda p: A_MAT @ p + B4 * (p @ p) * p - field, P0 * easy, tol=1e-13)
    p = sol.x
    return PERIOD * (0.5 * p @ A_MAT @ p + 0.25 * B4 * (p @ p)**2 - field @ p)


# Gradient against finite differences; mirror action on an arbitrary texture
rng = np.random.default_rng(3)
D0 = derivative_matrix(NGRID, PERIOD)
R = 0.3 * rng.standard_normal((3, NGRID))
V = rng.standard_normal((3, NGRID))
f_plane = tilted_field(0)
fd = (energy_sum(R + 1e-5 * V, D0, f_plane, GAMMA, 0.1)
      - energy_sum(R - 1e-5 * V, D0, f_plane, GAMMA, 0.1)) / 2e-5
exact = (gradient(R, D0, f_plane, GAMMA, 0.1) * V).sum()
assert abs(fd - exact) < 1e-5 * (1 + abs(exact))
reverse = R[:, ::-1]
mirror = reverse * np.array([[-1.0], [1.0], [1.0]])
e_R = energy_sum(R, D0, f_plane, GAMMA, 0)
assert abs(energy_sum(mirror, D0, f_plane, GAMMA, 0) - e_R) < 1e-8 * abs(e_R)
assert abs(energy_sum(reverse, D0, f_plane, GAMMA, 0) - e_R) > 1e-4 * abs(e_R)

# Closed-form Bloch wall energy against the relaxed wide-period texture
sigma_formula = G * KAPPA * (4 * P0**2 / 3 + 2 * CORE**2 / 3)
e_wide, _, _ = relax([0, 0, 0], 1, gamma=0, length=24.0, n=193, walls=(0.25, 0.75))
sigma_numeric = (e_wide + 24.0 * A_N**2 / (4 * B4)) / 2
assert abs(sigma_numeric / sigma_formula - 1) < 1e-4
sigma_ising = quad(lambda p: np.sqrt(G * B4 / 2) * (P0**2 - p**2), -P0, P0)[0]
assert sigma_ising > sigma_formula

# Zero field and field in the mirror plane
zeroL, zeroR = relax([0, 0, 0], 1), relax([0, 0, 0], -1)
left, right = relax(f_plane, 1), relax(f_plane, -1)
zero_ref, ref = uniform_energy(np.zeros(3)), uniform_energy(f_plane)
split_zero, split_plane = zeroL[0] - zeroR[0], left[0] - right[0]
assert abs(split_zero) * UJ < 1e-3 and abs(split_plane) * UJ < 1e-3
assert abs((left[0] - ref) - (zeroL[0] - zero_ref)) * MJ > 1
assert abs(left[2] + right[2]) < 1e-6
pxL, pxR = left[1][0].mean(), right[1][0].mean()
assert abs(pxL + pxR) < 1e-8


def cores(P):
    fine = resample(P[1], 40 * NGRID)
    gap = (fine.argmin() - fine.argmax()) * PERIOD / len(fine) % PERIOD
    return fine.max(), fine.min(), gap


coreL, coreR = cores(left[1]), cores(right[1])
assert abs(coreL[0] - coreR[0]) < 1e-4 and abs(coreL[1] - coreR[1]) < 1e-4
assert abs(coreL[2] + coreR[2] - PERIOD) < 0.02

# Field tilted out of the mirror plane
pairs = {d: (relax(tilted_field(d), 1)[0], relax(tilted_field(d), -1)[0])
         for d in (1, 10, 30, -30)}
split = {d: p[0] - p[1] for d, p in pairs.items()}
assert abs(split[30]) * UJ > 0.1
assert abs(pairs[30][0] - pairs[-30][1]) * UJ < 1e-3
assert abs(split[30] + split[-30]) * UJ < 2e-3
first_order = -tilted_field(1)[0] * PERIOD * (pxL - pxR)
assert abs(first_order / split[1] - 1) < 0.01
no_flexo = (relax(tilted_field(30), 1, gamma=0)[0]
            - relax(tilted_field(30), -1, gamma=0)[0])
assert abs(no_flexo) * UJ < 1e-3
fineL, fineR = relax(tilted_field(30), 1, n=129)[0], relax(tilted_field(30), -1, n=129)[0]
mesh_split = (fineL - fineR) - split[30]
mesh_energy = fineL - pairs[30][0]
assert abs(mesh_split) * UJ < 1e-2 and abs(mesh_energy) * UJ < 1e-2

# Chiral film with the field still in the plane
CHI = 0.01
chiral = relax(f_plane, 1, chi=CHI)[0] - relax(f_plane, -1, chi=CHI)[0]
chiral_first = CHI * (left[2] - right[2])
assert abs(chiral / chiral_first - 1) < 0.01

# Thermal test: every state of a ring of six dipoles along +-x, +-y, +-z
axes = np.vstack([np.eye(3), -np.eye(3)])
S = axes[np.indices((6,) * 6).reshape(6, -1)]
nxt, prv = np.roll(S, -1, axis=0), np.roll(S, 1, axis=0)
ring = -(S * nxt).sum((0, 2))
ring -= 0.5 * (S[..., 1] * nxt[..., 2] + S[..., 2] * nxt[..., 1]).sum(0)
ring += 0.5 * ((nxt[..., 0] - prv[..., 0]) * S[..., 2]**2).sum(0)
turn = (S[..., 2] * nxt[..., 1] - S[..., 1] * nxt[..., 2]).sum(0)


def thermal_split(field):
    # (F_left - F_right)/kT with kT equal to the neighbour coupling
    weight = np.exp(-(ring - S.sum(0) @ np.array(field)))
    return -np.log(weight[turn > 0.5].sum() / weight[turn < -0.5].sum())


th_plane, th_out = thermal_split([0, 0.3, 0.4]), thermal_split([0.5, 0, 0])
assert abs(th_plane) < 1e-10 and abs(th_out) > 1e-5

# Sizes of neglected effects, for a film and wall of stated dimensions
THICK, WALL_LEN, TEMP, SCREEN, BREAK, CELL = 20.0, 1000.0, 300.0, 0.01, 1.0, 0.4
kT = const.k * TEMP / const.e
misalign = abs(split[1]) * 0.1 * THICK * WALL_LEN * 1e-18 / const.e
flip = (sigma_ising - sigma_formula) * 0.1 * THICK * 2 / KAPPA * 1e-18 / const.e
stray = 2 * SCREEN / THICK * P0 / const.epsilon_0 / 1e8

print("INPUTS (round model values)")
print(f"Landau a_easy, a_hard, a_x = {A_N}, {A_M}, {A_X} (1e8 J m/C2)")
print(f"quartic b = {B4} (1e8 J m5/C4)")
print(f"gradient G = {G} (1e-10 J m3/C2)")
print(f"flexoelectric gamma = {GAMMA} (0.1 J m4/C3)")
print(f"easy-axis tilt in yz plane = {np.degrees(TILT):.1f} deg")
print(f"background permittivity = {EPS_B:.0f}; period = {PERIOD:.1f} nm")
print(f"in-plane field Ex, Ey, Ez = {f_plane[0]:.3f}, {f_plane[1]:.3f}, {f_plane[2]:.3f} MV/cm")
print("SINGLE WALL, no field, no flexoelectric term")
print(f"domain polarization = {100*P0:.2f} uC/cm2; core = {100*CORE:.2f} uC/cm2")
print(f"wall length 1/kappa = {1/KAPPA:.3f} nm")
print(f"Bloch wall energy: formula {MJ*sigma_formula:.3f}, relaxed {MJ*sigma_numeric:.3f} mJ/m2")
print(f"Ising wall energy (quadrature) = {MJ*sigma_ising:.3f} mJ/m2")
print("TEXTURE ENERGY PER PERIOD, above the uniform state")
print(f"zero field: left {MJ*(zeroL[0]-zero_ref):.5f}, right {MJ*(zeroR[0]-zero_ref):.5f} mJ/m2")
print(f"field in mirror plane: left {MJ*(left[0]-ref):.5f}, right {MJ*(right[0]-ref):.5f} mJ/m2")
print(f"left minus right, zero field = {UJ*split_zero:.1e} uJ/m2")
print(f"left minus right, field in plane = {UJ*split_plane:.1e} uJ/m2")
print(f"H: left {left[2]:.4f}, right {right[2]:.4f} C2/m4")
print(f"largest Py: left {100*coreL[0]:.2f}, right {100*coreR[0]:.2f} uC/cm2")
print(f"smallest Py: left {100*coreL[1]:.2f}, right {100*coreR[1]:.2f} uC/cm2")
print(f"distance along +x from +y core to -y core: left {coreL[2]:.2f}, right {coreR[2]:.2f} nm")
print(f"mean Px: left {100*pxL:.5f}, right {100*pxR:.5f} uC/cm2")
print("LEFT MINUS RIGHT, field tilted out of the mirror plane")
for d in (1, 10, 30, -30):
    print(f"tilt {d:4d} deg: {UJ*split[d]:.4f} uJ/m2")
print(f"first-order prediction at 1 deg = {UJ*first_order:.4f} uJ/m2")
print(f"30 deg without flexoelectric term = {UJ*no_flexo:.1e} uJ/m2")
print(f"mesh {NGRID} to 129 points, 30 deg: splitting shift {UJ*mesh_split:.1e} uJ/m2")
print(f"same mesh change: left energy shift {UJ*mesh_energy:.1e} uJ/m2")
print("CHIRAL FILM, field in mirror plane")
print(f"chi = {CHI} (0.1 J m2/C2): left minus right = {MJ*chiral:.4f} mJ/m2")
print(f"first-order prediction = {MJ*chiral_first:.4f} mJ/m2")
print("THERMAL RING OF SIX DIPOLES, (F_left - F_right)/kT")
print(f"number of states = {len(ring)}")
print(f"field (0, 0.3, 0.4) kT per dipole, in plane: {th_plane:.1e}")
print(f"field (0.5, 0, 0) kT per dipole, normal to mirror: {th_out:.5f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"film thickness = {THICK:.0f} nm; wall length = {WALL_LEN:.0f} nm; T = {TEMP:.0f} K")
print(f"kT = {kT:.4f} eV; 1 deg misalignment splitting = {misalign:.4f} eV per period")
print(f"core reversal scale without field, patch {2/KAPPA:.1f} nm long = {flip:.2f} eV")
print(f"electrode screening length = {SCREEN} nm: stray field for domain polarization held along z = {stray:.3f} MV/cm")
print(f"applied field / rough breakdown field of {BREAK:.0f} MV/cm = {E_ABS/BREAK:.2f}")
print(f"wall length 1/kappa over lattice cell of {CELL} nm = {1/KAPPA/CELL:.2f}")
print("all tests passed")
```

Output:

```
INPUTS (round model values)
Landau a_easy, a_hard, a_x = 8.0, 7.0, 2.0 (1e8 J m/C2)
quartic b = 16.0 (1e8 J m5/C4)
gradient G = 1.0 (1e-10 J m3/C2)
flexoelectric gamma = 3.0 (0.1 J m4/C3)
easy-axis tilt in yz plane = 10.0 deg
background permittivity = 10; period = 12.0 nm
in-plane field Ex, Ey, Ez = 0.000, 0.060, 0.080 MV/cm
SINGLE WALL, no field, no flexoelectric term
domain polarization = 70.71 uC/cm2; core = 61.24 uC/cm2
wall length 1/kappa = 1.000 nm
Bloch wall energy: formula 91.667, relaxed 91.669 mJ/m2
Ising wall energy (quadrature) = 133.333 mJ/m2
TEXTURE ENERGY PER PERIOD, above the uniform state
zero field: left 182.74913, right 182.74913 mJ/m2
field in mirror plane: left 232.86527, right 232.86527 mJ/m2
left minus right, zero field = -1.8e-10 uJ/m2
left minus right, field in plane = 0.0e+00 uJ/m2
H: left 2.5587, right -2.5587 C2/m4
largest Py: left 61.21, right 61.21 uC/cm2
smallest Py: left -57.44, right -57.44 uC/cm2
distance along +x from +y core to -y core: left 3.01, right 8.99 nm
mean Px: left 0.01705, right -0.01705 uC/cm2
LEFT MINUS RIGHT, field tilted out of the mirror plane
tilt    1 deg: -0.7141 uJ/m2
tilt   10 deg: -7.1132 uJ/m2
tilt   30 deg: -20.6677 uJ/m2
tilt  -30 deg: 20.6677 uJ/m2
first-order prediction at 1 deg = -0.7141 uJ/m2
30 deg without flexoelectric term = 0.0e+00 uJ/m2
mesh 97 to 129 points, 30 deg: splitting shift 0.0e+00 uJ/m2
same mesh change: left energy shift 3.6e-10 uJ/m2
CHIRAL FILM, field in mirror plane
chi = 0.01 (0.1 J m2/C2): left minus right = 5.1173 mJ/m2
first-order prediction = 5.1174 mJ/m2
THERMAL RING OF SIX DIPOLES, (F_left - F_right)/kT
number of states = 46656
field (0, 0.3, 0.4) kT per dipole, in plane: -0.0e+00
field (0.5, 0, 0) kT per dipole, normal to mirror: -0.21109
NEGLECTED EFFECTS (rough inputs)
film thickness = 20 nm; wall length = 1000 nm; T = 300 K
kT = 0.0259 eV; 1 deg misalignment splitting = 0.0891 eV per period
core reversal scale without field, patch 2.0 nm long = 10.40 eV
electrode screening length = 0.01 nm: stray field for domain polarization held along z = 0.799 MV/cm
applied field / rough breakdown field of 1 MV/cm = 0.10
wall length 1/kappa over lattice cell of 0.4 nm = 2.50
all tests passed
```
